# How far hot carriers carry Joule heat before releasing it: a numerical check

```python
"""Displacement of Joule heat by carriers that relax their energy slowly.

Result under test, for uniform carrier density, drift speed and tau:
the centroid of the heat given to the lattice lies gamma*v*tau downstream
of the centroid of the electric power.
v: drift speed; tau: energy relaxation time; gamma: flow of excess energy
divided by (v times excess energy density), 5/3 for a drifting Maxwellian.
u: extra energy per carrier; F: extra force along the motion;
D: electronic heat diffusivity; s = sqrt(D*tau).
Working units: nm, ps, eV.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import solve_banded

speed_si = 1.0e5            # m/s
tau_si = 0.3e-12            # s
density_si = 1.0e24         # 1/m^3
field_si = 1.0e7            # V/m
diffusivity_si = 2.0e-3     # m^2/s
box = 20.0                  # nm, length of the high-field region
u_scale = 0.2               # eV, energy scale on which tau grows

v = speed_si * 1e9 / 1e12
tau = tau_si * 1e12
force = field_si * 1e-9     # eV/nm for one elementary charge
D = diffusivity_si * 1e18 / 1e12
basic_length = v * tau


# Energy flux of a drifting Maxwellian, from explicit velocity averages
# (mass = k = 1 in this function only).
def maxwell_averages(temperature, drift):
    z, w = np.polynomial.hermite_e.hermegauss(12)
    w = w / w.sum()
    a, b, c = np.meshgrid(z, z, z, indexing="ij")
    weight = w[:, None, None] * w[None, :, None] * w[None, None, :]
    root = np.sqrt(temperature)
    vx = drift + root * a
    kinetic = 0.5 * (vx**2 + temperature * (b**2 + c**2))
    return np.sum(weight * kinetic), np.sum(weight * vx * kinetic)


drift = 0.7
energy_1, flux_1 = maxwell_averages(1.0, drift)
energy_2, flux_2 = maxwell_averages(1.3, drift)
gamma_gas = (flux_2 - flux_1) / (drift * (energy_2 - energy_1))
assert abs(gamma_gas - 5 / 3) < 1e-10
assert abs(energy_1 - (1.5 + drift**2 / 2)) < 1e-10
assert abs(flux_1 - drift * (2.5 + drift**2 / 2)) < 1e-10


# Integrate the energy balance through the box and its downstream tail.
def integrate_balance(gamma, tau_of_u):
    def rhs(x, y, local_force):
        relaxation = tau_of_u(y[0])
        heat = y[0] / relaxation
        return [(local_force * v - heat) / (gamma * v),
                heat, x * heat, relaxation * heat]

    options = dict(method="DOP853", rtol=1e-10, atol=1e-12)
    inside = solve_ivp(rhs, (0, box), [0, 0, 0, 0], args=(force,), **options)
    assert inside.success
    at_exit = inside.y[:, -1]
    far = box + 40 * gamma * basic_length
    tail = solve_ivp(rhs, (box, far), at_exit, args=(0.0,), **options)
    assert tail.success
    total, first_moment, tau_moment = tail.y[1:, -1]
    assert abs(total / (force * v * box) - 1) < 1e-6   # energy conserved
    return dict(peak=at_exit[0], inside=at_exit[1] / total,
                shift=first_moment / total - box / 2,
                mean_tau=tau_moment / total)


results = {}
for name, gamma in (("simple", 1.0), ("gas", gamma_gas)):
    r = integrate_balance(gamma, lambda u: tau)
    L = gamma * basic_length
    rise = 1 - np.exp(-box / L)
    assert abs(r["shift"] - L) < 1e-4
    assert abs(r["peak"] - force * v * tau * rise) < 1e-7
    assert abs(r["inside"] - (1 - L / box * rise)) < 1e-6
    results[name] = r

variable = integrate_balance(gamma_gas, lambda u: tau * (1 + u / u_scale))
assert abs(variable["shift"] - gamma_gas * v * variable["mean_tau"]) < 1e-4
assert variable["shift"] > results["gas"]["shift"] + 1


# Finite-difference solution with electronic heat conduction.
L = gamma_gas * basic_length
s2 = D * tau
h = 0.1
x = -400 + h * (np.arange(20000) + 0.5)
in_box = (x > 0) & (x < box)


def solve_with_conduction(source):
    bands = np.empty((3, x.size))
    bands[0] = L / (2 * h) - s2 / h**2
    bands[1] = 1 + 2 * s2 / h**2
    bands[2] = -L / (2 * h) - s2 / h**2
    return solve_banded((1, 1), bands, source)


def moments(profile):
    weight = profile / profile.sum()
    mean = np.sum(weight * x)
    return mean, np.sum(weight * (x - mean)**2)


box_source = in_box.astype(float)
ramp_source = np.where(in_box, x, 0.0)
conduction_shifts = []
for source in (box_source, ramp_source):
    heat = solve_with_conduction(source)
    source_mean, source_var = moments(source)
    heat_mean, heat_var = moments(heat)
    assert abs(heat.sum() / source.sum() - 1) < 1e-6
    assert abs(heat_mean - source_mean - L) < 1e-3
    assert abs(heat_var - source_var - L**2 - 2 * s2) < 0.1
    conduction_shifts.append(heat_mean - source_mean)

heat = solve_with_conduction(box_source)
heat_width = np.sqrt(moments(heat)[1])
no_conduction_width = np.sqrt(box**2 / 12 + L**2)
before = heat[x < 0].sum() / heat.sum()
within = heat[in_box].sum() / heat.sum()
after = heat[x > box].sum() / heat.sum()
root = np.sqrt(L**2 + 4 * s2)
k_up = (root + L) / (2 * s2)
k_down = (root - L) / (2 * s2)
before_formula = (1 - np.exp(-k_up * box)) / (root * k_up**2 * box)
after_formula = (1 - np.exp(-k_down * box)) / (root * k_down**2 * box)
assert abs(before - before_formula) < 1e-4
assert abs(after - after_formula) < 1e-4

current = const.e * density_si * speed_si
power = current * field_si
boltzmann_ev = const.k / const.e
peak_gas = results["gas"]["peak"]
temperature_rise = peak_gas / (1.5 * boltzmann_ev)
peak_heat = density_si * peak_gas * const.e / tau_si

print(f"Drift speed v: {speed_si / 1e3:.0f} km/s = {v:.0f} nm/ps")
print(f"Energy relaxation time tau: {tau:.1f} ps")
print(f"Basic length v*tau: {basic_length:.1f} nm")
print(f"gamma from Maxwellian averages: {gamma_gas:.4f}")
print(f"Carrier density: {density_si:.1e} 1/m^3")
print(f"Extra field: {field_si / 1e6:.0f} MV/m")
print(f"Length of high-field region: {box:.0f} nm")
print(f"Extra voltage drop: {force * box:.2f} V")
print(f"Extra power per carrier: {force * v:.2f} eV/ps")
print(f"Limit F*v*tau of extra energy: {force * v * tau:.2f} eV")
print(f"Current density: {current:.3e} A/m^2")
print(f"Extra electric power density: {power:.3e} W/m^3")
print(f"Extra power per area: {power * box * 1e-9:.3e} W/m^2")
for name, label in (("simple", "gamma=1"), ("gas", "gamma=5/3")):
    r = results[name]
    print(f"{label}, no conduction: centroid shift {r['shift']:.2f} nm")
    print(f"{label}: peak extra energy {r['peak']:.4f} eV")
    print(f"{label}: heat released inside {100 * r['inside']:.1f} %")
    print(f"{label}: heat released after {100 * (1 - r['inside']):.1f} %")
print(f"gamma=5/3: peak temperature rise {temperature_rise:.0f} K")
print(f"gamma=5/3: peak lattice heating {peak_heat:.3e} W/m^3")
print(f"gamma=5/3: peak heating / electric power {peak_heat / power:.3f}")
print(f"Heat diffusivity D: {diffusivity_si:.3f} m^2/s")
print(f"Conduction length s: {np.sqrt(s2):.2f} nm")
print(f"With conduction, box: shift {conduction_shifts[0]:.2f} nm")
print(f"With conduction, ramp: shift {conduction_shifts[1]:.2f} nm")
print(f"Upstream decay length: {1 / k_up:.2f} nm")
print(f"Downstream decay length: {1 / k_down:.2f} nm")
print(f"With conduction: heat before region {100 * before:.1f} %")
print(f"With conduction: heat inside region {100 * within:.1f} %")
print(f"With conduction: heat after region {100 * after:.1f} %")
print(f"RMS heat width without conduction: {no_conduction_width:.1f} nm")
print(f"RMS heat width with conduction: {heat_width:.1f} nm")
print(f"Energy scale u1 for growing tau: {u_scale:.2f} eV")
print(f"Growing tau: peak extra energy {variable['peak']:.4f} eV")
print(f"Growing tau: heat-weighted tau {variable['mean_tau']:.4f} ps")
print(f"Growing tau: centroid shift {variable['shift']:.2f} nm")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Drift speed v: 100 km/s = 100 nm/ps
Energy relaxation time tau: 0.3 ps
Basic length v*tau: 30.0 nm
gamma from Maxwellian averages: 1.6667
Carrier density: 1.0e+24 1/m^3
Extra field: 10 MV/m
Length of high-field region: 20 nm
Extra voltage drop: 0.20 V
Extra power per carrier: 1.00 eV/ps
Limit F*v*tau of extra energy: 0.30 eV
Current density: 1.602e+10 A/m^2
Extra electric power density: 1.602e+17 W/m^3
Extra power per area: 3.204e+09 W/m^2
gamma=1, no conduction: centroid shift 30.00 nm
gamma=1: peak extra energy 0.1460 eV
gamma=1: heat released inside 27.0 %
gamma=1: heat released after 73.0 %
gamma=5/3, no conduction: centroid shift 50.00 nm
gamma=5/3: peak extra energy 0.0989 eV
gamma=5/3: heat released inside 17.6 %
gamma=5/3: heat released after 82.4 %
gamma=5/3: peak temperature rise 765 K
gamma=5/3: peak lattice heating 5.282e+16 W/m^3
gamma=5/3: peak heating / electric power 0.330
Heat diffusivity D: 0.002 m^2/s
Conduction length s: 24.49 nm
With conduction, box: shift 50.00 nm
With conduction, ramp: shift 50.00 nm
Upstream decay length: 10.00 nm
Downstream decay length: 60.00 nm
With conduction: heat before region 6.2 %
With conduction: heat inside region 20.9 %
With conduction: heat after region 72.9 %
RMS heat width without conduction: 50.3 nm
RMS heat width with conduction: 61.1 nm
Energy scale u1 for growing tau: 0.20 eV
Growing tau: peak extra energy 0.1039 eV
Growing tau: heat-weighted tau 0.3812 ps
Growing tau: centroid shift 63.53 nm
ALL CHECKS PASSED
```
